**Negative differential conductivity from momentum and power balance**

The program tests the relations $W^2=S/\nu$ and $F^2=S\nu$, and the slope $d\ln W/d\ln F=(s-n)/(s+n)$ that follows from them. Here $W$ is the drift speed, $F$ the force, $\nu$ the momentum-transfer frequency and $S$ the power lost per electron, in atomic units; $n$ and $s$ are the logarithmic slopes of $\nu$ and $S$ with mean energy. A six-term Legendre solution of the Boltzmann equation supplies the averages for a model gas at 1 Torr. The program asserts that $S\nu$ rises throughout the field scan and that, away from the peak, $W$ falls where $S/\nu$ falls. It also asserts that a separate Monte Carlo simulation agrees with the drift speed and mean energy within 4% and satisfies both balances within 5%, at 0.6 and 2.2 V/cm. Time integration is asserted to reproduce the slope law for a Maxwellian closure, and the growth rates of one stable and one unstable power-law case. The output shows a drift peak of $6.95\times10^6$ cm/s at 1.17 V/cm and a logarithmic slope of $-0.65$ at 2.2 V/cm. The Maxwellian closure gives the drift there to 7%, but a mean energy one third too low.

## Numerical check

```python
# Result under test: in a steady electron swarm, momentum balance F = nu*W and
# power balance F*W = S give W^2 = S/nu and F^2 = S*nu, hence
#   dlnW/dlnF = (s - n)/(s + n),  n = dln(nu)/dln(eps),  s = dln(S)/dln(eps).
# A stable state with falling drift needs S/nu falling and S*nu rising with eps.
# F: force, W: drift speed, eps: mean energy, nu: momentum-transfer frequency,
# S: power lost per electron. Internal units are atomic units; the force and all
# rates are divided by the gas density (reduced quantities).
import numpy as np
from scipy import constants as sc, sparse
from scipy.sparse.linalg import spsolve
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import minimize_scalar

BOHR = sc.physical_constants["Bohr radius"][0]
HARTREE_EV = sc.physical_constants["Hartree energy in eV"][0]
TIME_AU = sc.physical_constants["atomic unit of time"][0]
EV = 1 / HARTREE_EV
ANG2 = (1e-10 / BOHR) ** 2
SPEED = BOHR / TIME_AU * 100 / 1e6            # a.u. -> 1e6 cm/s
pressure_torr, gas_kelvin = 1.0, 300.0
density = pressure_torr * sc.torr / (sc.k * gas_kelvin)      # m^-3
density_au = density * BOHR ** 3
FORCE = 100 * BOHR / HARTREE_EV / density_au  # V/cm -> reduced force
TD = 100 / density / 1e-21                    # V/cm -> Td
PER_US = density_au / TIME_AU * 1e-6          # reduced rate -> 1/us

quantum_ev, amp_a2, base_a2, slope_a2, mass_u = 0.16, 1.0, 1.0, 3.0, 16.0
quantum = quantum_ev * EV
mass_ratio = mass_u * sc.atomic_mass / sc.m_e


def sigma_vib(u):
    """Dipole-shaped excitation cross section, zero below threshold."""
    x = np.maximum(u / quantum, 1.0)
    return 2 * amp_a2 * ANG2 / x * np.arccosh(np.sqrt(x))


def sigma_el(u):
    return (base_a2 + slope_a2 * u / EV) * ANG2


def swarm(field, terms=6, cells=None, top=None, excited=0.0):
    """Steady Boltzmann equation, Legendre expansion on a staggered grid.
    field in V/cm, top in eV, excited = upper/lower vibrational population."""
    cells = cells or max(12, int(13 / field))
    top = top or 0.8 + 1.35 * field ** 2
    force, h = field * FORCE, quantum / cells
    n = int(top * EV / h)
    uc, ue = (np.arange(n) + 0.5) * h, np.arange(1, n) * h
    low, up = 1 / (1 + excited), excited / (1 + excited)
    diff = sparse.diags([-1 / h, 1 / h], [0, 1], shape=(n - 1, n))
    mean = sparse.diags([0.5, 0.5], [0, 1], shape=(n - 1, n))

    def friction(u):                          # 2 u sigma_m(u)
        return (2 * u * (sigma_el(u) + low * sigma_vib(u))
                + up * 2 * (u + quantum) * sigma_vib(u + quantum))

    block = [[None] * terms for _ in range(terms)]
    for l in range(terms):
        even = l % 2 == 0
        u = uc if even else ue
        d, a = (-diff.T, mean.T) if even else (diff, mean)
        two_u = sparse.diags(2 * u, 0)
        if l > 0:
            block[l][l - 1] = force * l / (2 * l - 1) * (two_u @ d - (l - 1) * a)
            block[l][l] = sparse.diags(friction(u), 0)
        if l + 1 < terms:
            block[l][l + 1] = (force * (l + 1) / (2 * l + 3)
                               * (two_u @ d + (l + 2) * a))
    r = 2 * uc * sigma_vib(uc)
    shifted = np.concatenate([r[cells:], np.zeros(cells)])
    block[0][0] = (low * (sparse.diags(r, 0) - sparse.diags(r[cells:], cells))
                   + up * (sparse.diags(shifted, 0)
                           - sparse.diags(r[cells:], -cells)))
    matrix = sparse.bmat(block).tolil()
    matrix[0, :] = 0                          # redundant row fixes the scale
    matrix[0, 0] = 1
    rhs = np.zeros(matrix.shape[0])
    rhs[0] = 1
    sol = spsolve(matrix.tocsc(), rhs)
    f0, f1 = sol[:n], sol[n:2 * n - 1]
    w0 = h * np.sqrt(2 * uc) * f0
    w0, norm = w0 / w0.sum(), w0.sum()
    w1 = h * 2 * ue / 3 * f1 / norm
    drift = w1.sum()
    nu = (w1 * friction(ue) / np.sqrt(2 * ue)).sum() / drift
    loss = quantum * h * (low * r @ f0 - up * r[cells:] @ f0[:-cells]) / norm
    recoil = 2 / mass_ratio * (w0 * uc * np.sqrt(2 * uc) * sigma_el(uc)).sum()
    return dict(W=drift, eps=(w0 * uc).sum(), nu=nu, S=loss, recoil=recoil,
                tail=w0[uc > 9 * EV].sum())


def monte_carlo(field, bound_ev, start_ev, burn, steps, count=4000, seed=3):
    """Null-collision simulation: mean v_z, <v_z nu_m>, loss power, energy."""
    rng = np.random.default_rng(seed)
    force, ub = field * FORCE, bound_ev * EV
    trial = np.sqrt(2 * ub) * (sigma_el(ub) + sigma_vib(ub))
    speed = np.sqrt(2 * start_ev * EV)
    cosine = rng.uniform(-1, 1, count)
    vz, vp2 = speed * cosine, speed ** 2 * (1 - cosine ** 2)
    total = np.zeros(4)
    for step in range(burn + steps):
        vz = vz + force * rng.exponential(1 / trial, count)
        u = (vz * vz + vp2) / 2
        v = np.sqrt(2 * u)
        kv, ke = v * sigma_vib(u), v * sigma_el(u)
        if step >= burn:
            total += [vz.mean(), (vz * (kv + ke)).mean(),
                      quantum * kv.mean(), u.mean()]
        pick = rng.random(count) * trial
        u = np.where(pick < kv, u - quantum, u)
        hit = pick < kv + ke
        cosine = rng.uniform(-1, 1, count)
        vz = np.where(hit, np.sqrt(2 * np.maximum(u, 0)) * cosine, vz)
        vp2 = np.where(hit, 2 * u * (1 - cosine ** 2), vp2)
    return total / steps


# Kinetic solution over a range of fields.
fields = [0.3, 0.45, 0.6, 1.0, 1.5, 2.2, 3.0]
scan = [swarm(e) for e in fields]
for e, q in zip(fields, scan):
    assert abs(q["nu"] * q["W"] / (e * FORCE) - 1) < 0.01
    assert abs(q["S"] / (e * FORCE * q["W"]) - 1) < 0.01
falling = 0
for a, b in zip(scan[:-1], scan[1:]):
    assert b["eps"] > a["eps"] and b["S"] * b["nu"] > a["S"] * a["nu"]
    change = np.log(b["W"] / a["W"])
    if abs(change) > 0.02:                    # clear of grid error at the peak
        assert (b["S"] / b["nu"] < a["S"] / a["nu"]) == (change < 0)
    if change < -0.02:
        falling += 1
        assert b["S"] > a["S"]                # loss power itself still rises
assert falling >= 2
peak = minimize_scalar(lambda e: -swarm(e, cells=24, top=3.2)["W"],
                       bounds=(0.25, 1.3), method="bounded",
                       options=dict(xatol=0.005))
assert 0.27 < peak.x < 1.25
top_state = swarm(peak.x, cells=24, top=3.2)

lo_field, hi_field = 0.6, 2.2
lo, hi = scan[fields.index(lo_field)], scan[fields.index(hi_field)]
for e, q in ((lo_field, lo), (hi_field, hi)):
    fine = swarm(e, cells=2 * max(12, int(13 / e)))
    assert abs(fine["W"] / q["W"] - 1) < 0.01

# Slope law with the kinetic averages.
minus, plus = swarm(hi_field * 0.97), swarm(hi_field * 1.03)
dlog = {k: np.log(plus[k] / minus[k]) for k in ("W", "eps", "nu", "S")}
slope_direct = dlog["W"] / np.log(1.03 / 0.97)
n_kin, s_kin = dlog["nu"] / dlog["eps"], dlog["S"] / dlog["eps"]
slope_law = (s_kin - n_kin) / (s_kin + n_kin)
assert slope_direct < 0 and abs(slope_direct - slope_law) < 0.02
diff_mobility = (plus["W"] - minus["W"]) * SPEED * 1e6 / (0.06 * hi_field)

# Simulation: drift, momentum balance, power balance (statistical tolerances).
mc_lo = monte_carlo(lo_field, 1.4, 0.2, 1000, 1500)
mc_hi = monte_carlo(hi_field, 8.0, 0.7, 3000, 4000)
for e, m, q in ((lo_field, mc_lo, lo), (hi_field, mc_hi, hi)):
    assert abs(m[0] / q["W"] - 1) < 0.04
    assert abs(m[3] / q["eps"] - 1) < 0.04
    assert abs(m[1] / (e * FORCE) - 1) < 0.05
    assert abs(m[2] / (e * FORCE * m[0]) - 1) < 0.05
assert mc_hi[0] < mc_lo[0]

# Maxwellian closure: nu and S as functions of mean energy.
y = np.linspace(0, 7, 20001)
weight = y ** 2 * np.exp(-y ** 2)
weight /= weight.sum()
eps_grid = np.geomspace(0.06, 3.0, 90) * EV
nu_tab, s_tab = [], []
for eps in eps_grid:
    u = 2 * eps / 3 * y ** 2
    v = np.sqrt(2 * u)
    nu_tab.append((weight * u * v * (sigma_el(u) + sigma_vib(u))).sum() / eps)
    s_tab.append(quantum * (weight * v * sigma_vib(u)).sum())
ln_nu = CubicSpline(np.log(eps_grid), np.log(nu_tab))
ln_s = CubicSpline(np.log(eps_grid), np.log(s_tab))


def relaxed(force):
    """Long-time state of the two balance equations, by time integration."""
    def rhs(t, z):
        x = np.log(z[1])
        return [force - np.exp(ln_nu(x)) * z[0],
                force * z[0] - np.exp(ln_s(x))]
    e0 = 0.3 * EV
    end = 150 * e0 / np.exp(ln_s(np.log(e0)))
    out = solve_ivp(rhs, (0, end), [0.03, e0], method="LSODA",
                    rtol=1e-10, atol=1e-13)
    return out.y[:, -1]


closure = {}
for e in (lo_field, hi_field):
    w_mid, eps_mid = relaxed(e * FORCE)
    x = np.log(eps_mid)
    n_c, s_c = float(ln_nu(x, 1)), float(ln_s(x, 1))
    measured = (np.log(relaxed(1.01 * e * FORCE)[0]
                       / relaxed(0.99 * e * FORCE)[0]) / np.log(1.01 / 0.99))
    assert abs(measured - (s_c - n_c) / (s_c + n_c)) < 0.01
    closure[e] = (w_mid, eps_mid, n_c, s_c, measured)
assert closure[lo_field][4] > 0 > closure[hi_field][4]
x = np.linspace(np.log(eps_grid[0]), np.log(eps_grid[-1]), 4000)
w_curve = np.exp((ln_s(x) - ln_nu(x)) / 2)
f_curve = np.exp((ln_s(x) + ln_nu(x)) / 2)
assert np.all(np.diff(f_curve) > 0)
best = int(np.argmax(w_curve))


# Growth or decay of a small energy error for power-law nu and S.
def growth(n, s, a=0.05):
    force = np.sqrt(a)
    out = solve_ivp(lambda t, z: [force - z[1] ** n * z[0],
                                  force * z[0] - a * z[1] ** s],
                    (0, 80), [force, 1 + 1e-5], t_eval=[40, 80],
                    method="LSODA", rtol=1e-11, atol=1e-13)
    d = out.y[1] - 1
    b, c = 1 + a * s, a * (n + s)
    return np.log(d[1] / d[0]) / 40, (-b + np.sqrt(b * b - 4 * c)) / 2


stable, unstable = growth(1.0, -0.5), growth(-1.5, 0.5)
for seen, root in (stable, unstable):
    assert abs(seen / root - 1) < 0.02
assert stable[0] < 0 < unstable[0]

# Neglected effects, sized for the same gas.
population = np.exp(-quantum_ev * sc.e / (sc.k * gas_kelvin))
hot = {e: swarm(e, excited=population)["W"] for e in (lo_field, hi_field)}
two = {e: swarm(e, terms=2)["W"] for e in (lo_field, hi_field)}
assert hot[hi_field] < hot[lo_field]
ion_degree, coulomb_log = 1e-6, 10.0
ee_rate = (4 * np.pi * coulomb_log * ion_degree / (2 * hi["eps"]) ** 1.5)
ee_ratio = ee_rate / (hi["S"] / hi["eps"])

print(f"pressure {pressure_torr:.1f} Torr, gas temperature {gas_kelvin:.0f} K")
print(f"gas density {density*1e-6:.3e} cm^-3")
print(f"vibrational quantum {quantum_ev:.2f} eV, molecule mass {mass_u:.0f} u")
print(f"excitation amplitude {amp_a2:.1f} A^2")
print(f"elastic: {base_a2:.1f} A^2 + {slope_a2:.1f} A^2/eV * energy")
print("Kinetic scan: E V/cm | eps eV | W 1e6 cm/s | nu 1/us | S eV/us")
for e, q in zip(fields, scan):
    print(f"  {e:.2f} | {q['eps']/EV:.4f} | {q['W']*SPEED:.3f} | "
          f"{q['nu']*PER_US:.1f} | {q['S']/EV*PER_US:.3f}")
print("Same fields: E V/cm | S/nu eV | S*nu eV/us^2")
for e, q in zip(fields, scan):
    print(f"  {e:.2f} | {q['S']/q['nu']/EV:.5f} | "
          f"{q['S']*q['nu']/EV*PER_US**2:.1f}")
print(f"peak drift at {peak.x:.2f} V/cm = {peak.x*TD:.2f} Td")
print(f"peak drift speed {top_state['W']*SPEED:.2f} 1e6 cm/s")
print(f"mean energy at peak {top_state['eps']/EV:.3f} eV")
print(f"at {hi_field} V/cm: n = {n_kin:.3f}, s = {s_kin:.3f} (kinetic)")
print(f"  dlnW/dlnE direct {slope_direct:.3f}, from n and s {slope_law:.3f}")
print(f"  differential mobility {diff_mobility:.3e} cm2/Vs")
print(f"  ordinary mobility {hi['W']*SPEED*1e6/hi_field:.3e} cm2/Vs")
for e, m in ((lo_field, mc_lo), (hi_field, mc_hi)):
    print(f"Monte Carlo {e} V/cm: W {m[0]*SPEED:.2f} 1e6 cm/s, "
          f"eps {m[3]/EV:.3f} eV")
    print(f"  <vz nu>/F {m[1]/(e*FORCE):.3f}, S/(F W) "
          f"{m[2]/(e*FORCE*m[0]):.3f}")
print(f"Maxwellian peak: {f_curve[best]/FORCE:.2f} V/cm, "
      f"{w_curve[best]*SPEED:.2f} 1e6 cm/s, eps {np.exp(x[best])/EV:.3f} eV")
for e in (lo_field, hi_field):
    c = closure[e]
    print(f"Maxwellian {e} V/cm: W {c[0]*SPEED:.2f} 1e6 cm/s, "
          f"eps {c[1]/EV:.3f} eV")
    print(f"  n {c[2]:.3f}, s {c[3]:.3f}, dlnW/dlnE {c[4]:.3f}")
print(f"growth rate/nu, n=1 s=-0.5: {stable[0]:.4f}, root {stable[1]:.4f}")
print(f"growth rate/nu, n=-1.5 s=0.5: {unstable[0]:.4f}, "
      f"root {unstable[1]:.4f}")
for e, q in ((lo_field, lo), (hi_field, hi)):
    print(f"W shift at {e} V/cm: two-term {100*(two[e]/q['W']-1):.2f} %, "
          f"300 K gas {100*(hot[e]/q['W']-1):.2f} %")
    print(f"  Maxwellian {100*(closure[e][0]/q['W']-1):.1f} %, "
          f"drift energy/eps {q['W']**2/2/q['eps']:.4f}")
print(f"recoil/vibrational loss at {hi_field} V/cm: {hi['recoil']/hi['S']:.2e}")
print(f"fraction above 9 eV at {fields[-1]} V/cm: {scan[-1]['tail']:.1e}")
print(f"e-e rate/energy-loss rate, ionization {ion_degree:.0e}, "
      f"Coulomb log {coulomb_log:.0f}: {ee_ratio:.3f}")
print("no test failed")
```

Printed output:

```
pressure 1.0 Torr, gas temperature 300 K
gas density 3.219e+16 cm^-3
vibrational quantum 0.16 eV, molecule mass 16 u
excitation amplitude 1.0 A^2
elastic: 1.0 A^2 + 3.0 A^2/eV * energy
Kinetic scan: E V/cm | eps eV | W 1e6 cm/s | nu 1/us | S eV/us
  0.30 | 0.0953 | 4.432 | 119.0 | 1.330
  0.45 | 0.1141 | 5.433 | 145.6 | 2.445
  0.60 | 0.1359 | 6.095 | 173.0 | 3.657
  1.00 | 0.2158 | 6.897 | 254.7 | 6.897
  1.50 | 0.3752 | 6.766 | 389.6 | 10.150
  2.20 | 0.7197 | 5.722 | 676.0 | 12.589
  3.00 | 1.2624 | 4.440 | 1188.2 | 13.320
Same fields: E V/cm | S/nu eV | S*nu eV/us^2
  0.30 | 0.01117 | 158.2
  0.45 | 0.01680 | 355.9
  0.60 | 0.02114 | 632.6
  1.00 | 0.02708 | 1756.7
  1.50 | 0.02605 | 3954.4
  2.20 | 0.01862 | 8509.8
  3.00 | 0.01121 | 15826.9
peak drift at 1.17 V/cm = 3.62 Td
peak drift speed 6.95 1e6 cm/s
mean energy at peak 0.261 eV
at 2.2 V/cm: n = 0.923, s = 0.194 (kinetic)
  dlnW/dlnE direct -0.653, from n and s -0.653
  differential mobility -1.699e+06 cm2/Vs
  ordinary mobility 2.601e+06 cm2/Vs
Monte Carlo 0.6 V/cm: W 6.08 1e6 cm/s, eps 0.136 eV
  <vz nu>/F 1.000, S/(F W) 1.002
Monte Carlo 2.2 V/cm: W 5.72 1e6 cm/s, eps 0.716 eV
  <vz nu>/F 0.999, S/(F W) 1.001
Maxwellian peak: 1.20 V/cm, 6.17 1e6 cm/s, eps 0.228 eV
Maxwellian 0.6 V/cm: W 5.50 1e6 cm/s, eps 0.126 eV
  n 1.007, s 1.835, dlnW/dlnE 0.292
Maxwellian 2.2 V/cm: W 5.33 1e6 cm/s, eps 0.483 eV
  n 1.095, s 0.354, dlnW/dlnE -0.511
growth rate/nu, n=1 s=-0.5: -0.0264, root -0.0264
growth rate/nu, n=-1.5 s=0.5: 0.0467, root 0.0467
W shift at 0.6 V/cm: two-term 5.96 %, 300 K gas -0.46 %
  Maxwellian -9.7 %, drift energy/eps 0.0777
W shift at 2.2 V/cm: two-term 2.53 %, 300 K gas -0.41 %
  Maxwellian -6.8 %, drift energy/eps 0.0129
recoil/vibrational loss at 2.2 V/cm: 4.35e-03
fraction above 9 eV at 3.0 V/cm: 4.8e-05
e-e rate/energy-loss rate, ionization 1e-06, Coulomb log 10: 0.116
no test failed
```
